# Hebb-Wagner current: saturating electrons and exponentially growing holes

## Two equal voltage steps

A silver bromide pellet, 1 mm thick and at 550 K, lies between silver and graphite. With the graphite positive, the model developed below gives a steady current density of 40 nA/cm² at 0.1 V and 46 nA/cm² at 0.3 V. The same increase of 0.2 V, taken from 0.5 V to 0.7 V, raises the current from 89 to 3002 nA/cm². The same sample first almost ignores the voltage and then responds exponentially.

Silver bromide conducts mainly by silver ions. Its ionic conductivity here is $1.6\times10^{-3}$ S/cm, so 0.7 V across the fresh pellet would drive about 11 mA/cm². The steady current is thousands of times smaller because graphite passes electrons but supplies no silver ions to replace those that move towards the silver.

## The cell and its signs

Let the conductor fill $0<x<L$. Silver, the parent metal, is at $x=0$ and exchanges both ions and electrons freely. The inert contact is at $x=L$ and blocks ions completely. The voltage $V>0$ is that of the inert contact relative to silver. This is the standard polarization direction. I count the conventional current density $j$ as positive from $x=L$ to $x=0$.

Write $V_T=k_BT/e$ and $u=V/V_T$. The electron and hole densities are $n$ and $p$; their values in equilibrium with silver are $n_0$ and $p_0$. Carriers are dilute, with constant mobilities $\mu_n,\mu_p$ and diffusivities $D=\mu V_T$. The voltage stays below decomposition of the compound, and the electronic contacts are in equilibrium.

## First case: no ion current, electrons alone

Silver ions are neither created nor destroyed inside the sample. In a steady state their total flux is therefore the same at every $x$. It vanishes at the inert contact, so it vanishes everywhere.

The defects are interstitial ions, with density $i$ and charge $+e$, and vacancies, with density $v$ and charge $-e$. If they are in local equilibrium, one electrochemical potential $\tilde\mu_i$ drives both, and the ion flux is

$$F_i=-\frac{D_i i+D_v v}{k_BT}\frac{d\tilde\mu_i}{dx}.$$

The prefactor is not zero, so $F_i=0$ requires uniform $\tilde\mu_i$. Let $\psi=\phi/V_T$ be the scaled electrostatic potential, with its zero chosen where $i=v=N$. Since $\tilde\mu_i=k_BT\ln i+e\phi+\text{constant}$,

$$i=Ne^{-\psi},\qquad v=Ne^{\psi}.$$

Charge neutrality, $i+p=v+n$, then gives

$$p-n=v-i=2N\sinh\psi .\tag{1}$$

If ionic defects far outnumber electronic carriers, $|p-n|\ll N$ and hence $|\psi|\ll1$. The interior potential is nearly flat, and electrons move by diffusion.

The voltage fixes their boundary values. A voltmeter compares electron electrochemical potentials, so

$$\tilde\mu_e(L)-\tilde\mu_e(0)=-eV.$$

For dilute electrons $\tilde\mu_e=k_BT\ln n-e\phi+\text{constant}$. With $\phi$ flat, this becomes $k_BT\ln(n_L/n_0)=-eV$, or

$$n_L=n_0e^{-u}.$$

The potential step between silver and the conductor is fixed by their equilibrium. The applied voltage therefore appears as a change in the step at the inert contact, not as an interior field.

Electrons diffuse towards $+x$ with flux $-D_n\,dn/dx$. Their charge is negative, so the conventional current runs towards $-x$, our positive direction:

$$j_n=-eD_n\frac{dn}{dx}.$$

Without recombination $j_n$ is uniform. Integrating from 0 to $L$ gives

$$j_nL=eD_n(n_0-n_L)=eD_nn_0(1-e^{-u}).$$

Put $D_n=\mu_nV_T$ and $\sigma_{n0}=e\mu_nn_0$:

$$j_n=\frac{V_T\sigma_{n0}}{L}\left(1-e^{-u}\right).\tag{2}$$

For small $u$ this becomes $\sigma_{n0}V/L$. Ohm's law appears although there is no interior field, because the density difference is then proportional to the voltage. For large $u$ the current approaches $V_T\sigma_{n0}/L$. The density at the inert contact can fall no further than zero, so the density gradient has a ceiling.

## Adding holes

The hole electrochemical potential is $-\tilde\mu_e$ at an equilibrium contact, so the same voltage raises the hole density:

$$p_L=p_0e^u.$$

Holes diffuse from the inert contact towards silver. Their flux along $+x$ is $-D_p\,dp/dx$; reversing the direction gives

$$j_p=eD_p\frac{dp}{dx},\qquad
j_pL=eD_p(p_L-p_0).$$

With $\sigma_{p0}=e\mu_pp_0$, the total is

$$\boxed{j=\frac{V_T}{L}\left[\sigma_{n0}(1-e^{-u})+\sigma_{p0}(e^u-1)\right].}\tag{3}$$

At small $u$ it reduces to $(\sigma_{n0}+\sigma_{p0})V/L$. At large $u$ the hole term gains a factor of ten for each increase $V_T\ln10$ in voltage. One contact density is driven towards zero and the other has no ceiling within the dilute model; that is the source of the asymmetry.

The chemistry behind this is removal of metal. Local equilibrium gives $\mu_{\rm Ag}=\tilde\mu_i+\tilde\mu_e$. Since $\tilde\mu_i$ is uniform, $\mu_{\rm Ag}$ falls by $eV$ across the sample, and the silver activity at the inert contact is $e^{-u}$. For a metal ion of charge $ze$, $\mu_M=\tilde\mu_i+z\tilde\mu_e$, and the activity is $e^{-zu}$.

Reversing the voltage makes $u$ negative. In equation (3) the hole term then saturates and the electron term grows. But the metal activity at the inert contact would exceed one, so metal can plate there. Plating consumes ions and ends the blocking on which the formula rests.

## Adding recombination

Electrons and holes meet inside the sample. If they recombine at net rate $R$, both fluxes along $+x$ lose carriers at that rate. In our current convention,

$$\frac{dj_n}{dx}=-eR,\qquad \frac{dj_p}{dx}=+eR.$$

The separate currents vary with position, but their sum does not. With the potential flat,

$$j=-e\frac{d}{dx}(D_nn-D_pp).$$

Integration over $L$ uses nothing but the contact densities and returns equation (3). The electron term in (3) is now the length average of $j_n$:

$$\frac1L\int_0^Lj_n\,dx=\frac{eD_n(n_0-n_L)}{L},$$

and the hole term is the average of $j_p$. This is the precise meaning of the two contributions when recombination is present.

A numerical case shows the difference. Take units with $L=e=V_T=1$, and set $n_0=1$, $p_0=10^{-3}$, $N=1000$, $D_n=1$, $D_p=0.5$ and $u=7$. Equation (3) gives $0.9991+0.5478=1.5469$. I solved the Poisson and drift-diffusion equations as a boundary-value problem, with zero ion current and a screening length of 0.02. The current is 1.5469 without recombination. With $R=10^4(np-n_0p_0)$ it is 1.5465, and the average electron current is 0.9988.

With that recombination, electrons carry 99.95% of the current at silver but 0.18% at the inert contact. Fast recombination explains this. In the limit of very fast recombination, electrons and holes have a common driving force and share the local current in the ratio $\sigma_n:\sigma_p$. At the rate used here this holds closely near both ends and roughly in the zone between, where the main carrier changes from electrons to holes.

## How the ion current disappears

The steady argument does not show how a fresh sample reaches this state. At first the composition is uniform, and one electric field drives all carriers. The ionic share of the current is therefore

$$\frac{\sigma_{\rm ion}}{\sigma_{\rm ion}+\sigma_n+\sigma_p}.$$

Ions leaving the region near the inert contact are not replaced. A composition gradient builds up and opposes their motion until their flux stops.

I followed this process with the scaled values above, assuming neutrality and local equilibrium among defects and carriers. Both ionic diffusivities were 0.01, so $\sigma_{\rm ion}=0.01\times2000=20$. The total current was held at 1.5469, and the conservation law was integrated in time on a grid of 200 intervals. The ionic share starts at $20/21.0=0.952$. By time 20, in units of $L^2/D_n$, it is below $10^{-10}$ throughout the sample, and the voltage has reached $u=7.00$. This is the value for which (3) gives the imposed current.

## Reading the curve

Differentiate (3), using $du/dV=1/V_T$:

$$L\frac{dj}{dV}=\sigma_{n0}e^{-u}+\sigma_{p0}e^u=\sigma_n(L)+\sigma_p(L).\tag{4}$$

The slope measures the electronic conductivity at the inert contact. Its derivative with respect to $u$ is $-\sigma_{n0}e^{-u}+\sigma_{p0}e^u$. This is zero when $e^{2u}=\sigma_{n0}/\sigma_{p0}$, and the second derivative is positive, so the slope is then least.

The two contributions are equal at a different voltage. Because $1-e^{-u}=e^{-u}(e^u-1)$, equality for $u>0$ requires $\sigma_{n0}e^{-u}=\sigma_{p0}$, hence

$$V_c=V_T\ln\frac{\sigma_{n0}}{\sigma_{p0}}.\tag{5}$$

The least slope lies at $V_c/2$. If $\sigma_{p0}\ge\sigma_{n0}$, there is no positive crossover and no plateau in this polarization.

The same identity turns the curve into a straight line. Divide (3) by $1-e^{-u}$:

$$\frac{j}{1-e^{-u}}=\frac{V_T}{L}\left(\sigma_{n0}+\sigma_{p0}e^u\right).\tag{6}$$

Plotted against $e^u$, the intercept is $V_T\sigma_{n0}/L$ and the slope is $V_T\sigma_{p0}/L$. Multiplying each by $L/V_T$ gives the two conductivities. Applied to two currents from the boundary-value solution without recombination, at $u=4$ and $u=7$, this returns $0.9998$ and $5.002\times10^{-4}$. The inputs were 1 and $5\times10^{-4}$.

## The silver bromide numbers

The rough inputs are $n_0=4\times10^{10}$ cm⁻³, $p_0=5\times10^7$ cm⁻³, $\mu_n=15$ cm²/Vs and $\mu_p=0.3$ cm²/Vs. At 550 K, $V_T=47.40$ mV. Then

$$\sigma_{n0}=(1.602\times10^{-19})(4\times10^{10})(15)
=9.61\times10^{-8}\ \text{S/cm},$$

$$\sigma_{p0}=(1.602\times10^{-19})(5\times10^7)(0.3)
=2.40\times10^{-12}\ \text{S/cm}.$$

The electron ceiling is

$$\frac{V_T\sigma_{n0}}{L}=\frac{0.0474\times9.61\times10^{-8}}{0.1}\ \text{A/cm}^2
=45.6\ \text{nA/cm}^2.$$

The conductivity ratio is $4\times10^4$, so $V_c=0.0474\ln(4\times10^4)=0.502$ V, and the flattest point is at 0.251 V. The contributions, in nA/cm², are:

| $V$ (V) | electrons | holes | total |
|---:|---:|---:|---:|
| 0.05 | 29.7 | 0.002 | 29.7 |
| 0.10 | 40.0 | 0.008 | 40.0 |
| 0.30 | 45.5 | 0.64 | 46.1 |
| 0.50 | 45.6 | 43.5 | 89.0 |
| 0.60 | 45.6 | 359 | 404 |
| 0.70 | 45.6 | 2957 | 3002 |

This accounts for the opening figures. Between 0.1 and 0.3 V the electron current is already near its ceiling and the holes are still negligible. Between 0.5 and 0.7 V the electron current no longer changes visibly, while the hole current grows by $e^{0.2/0.0474}\approx68$. Its rise is one decade per 109 mV.

## When defects are not infinitely abundant

Equation (1) also gives the first correction. Keep the small potential and consider holes without recombination. Drift adds a term to their current:

$$j_p=eD_p\left(\frac{dp}{dx}+p\frac{d\psi}{dx}\right)
=eD_pe^{-\psi}\frac{d}{dx}(pe^\psi).$$

Multiply by $e^\psi$ and integrate. The contacts fix $pe^\psi$ at $p_0$ and $p_0e^u$, where $p_0$ now refers to $\psi=0$. Thus

$$j_p=\frac{eD_pp_0(e^u-1)}{\int_0^Le^\psi dx}.\tag{7}$$

When holes dominate, $\psi\approx p/(2N)$. The hole density rises almost linearly from a small value to $p_L=p_0e^u$, so its average is $p_L/2$. To leading order, relative to the hole term in (3),

$$\text{fractional loss}\approx\langle\psi\rangle\approx\frac{p_L}{4N}.$$

In scaled units with $p_L=1$, $N=25$, $u=6$ and negligible electrons, this predicts 0.0100; the boundary-value solution gives 0.0098. As $N\to\infty$ the loss vanishes and (3) returns.

For the pellet, $N=5\times10^{18}$ cm⁻³. At 0.7 V, $p_L=1.3\times10^{14}$ cm⁻³, and the loss is $6.5\times10^{-6}$. The flat-potential assumption is safe in the bulk.

## When the contact layer matters

Neutrality can fail near the inert contact. Suppose part of the contact step lies inside the conductor as a potential rise $\psi_s>0$. Neglect electronic charge there. The charge density is $e(i-v)=-2eN\sinh\psi$, and for permittivity $\varepsilon$ Poisson's equation becomes

$$\frac{d^2\psi}{dy^2}=\frac{\sinh\psi}{\lambda^2},\qquad
\lambda^2=\frac{\varepsilon V_T}{2eN},$$

where $y$ is distance from the contact into the conductor. Multiply by $d\psi/dy$ and integrate, with $\psi$ and its slope zero deep inside:

$$\frac12\left(\frac{d\psi}{dy}\right)^2=\frac{\cosh\psi-1}{\lambda^2}
=\frac{2\sinh^2(\psi/2)}{\lambda^2}.$$

The potential falls with $y$, so $d\psi/dy=-(2/\lambda)\sinh(\psi/2)$. The layer adds to the integral in (7) the length

$$\int_0^\infty(e^\psi-1)dy
=\int_0^{\psi_s}\frac{\lambda(e^\psi-1)}{2\sinh(\psi/2)}d\psi .$$

Since $e^\psi-1=2e^{\psi/2}\sinh(\psi/2)$, this is

$$\lambda\int_0^{\psi_s}e^{\psi/2}d\psi
=2\lambda\left(e^{\psi_s/2}-1\right).\tag{8}$$

It vanishes when $\psi_s=0$, as it must. The layer repels holes and acts as extra path length for them.

With relative permittivity 13, $\lambda=1.85$ nm. If 0.3 V of the step falls in the layer, an assumed share, (8) gives 84 nm. That is $8\times10^{-5}$ of the pellet thickness. For a 50 nm film with the same layer it is 1.67 times the thickness, so the hole current is $1/(1+1.67)\approx0.37$ of the value from (3). These figures give only an order of magnitude. Half of the 84 nm comes from the first 0.14 nm beside the contact, which is less than the silver–bromine distance of 0.29 nm, and the field there is 0.6 V/nm. A continuous layer has no clear meaning on that scale. Suppose a charge-free gap of 0.29 nm at the contact, with the same permittivity and no resistance of its own to holes, took its part of the same 0.3 V. The remaining layer would then add 35 nm and the factor would be 0.59 instead of 0.37. A gap of lower permittivity would take more of the voltage and, on the same assumption, leave a smaller effect. The reduction rests on that assumption: if holes had to cross the 0.29 nm gap by the drift-diffusion law used in (7), the gap alone would add about 80 nm, and the total would exceed the 84 nm found without it.

## When the contact leaks

As silver activity falls, bromine activity rises. Equilibrium of AgBr with Ag and $\tfrac12{\rm Br_2}$ means that lowering $\mu_{\rm Ag}$ by $eV$ raises $\mu_{\rm Br_2}$ by $2eV$. If the pressure reaches 1 bar at the decomposition voltage $V_d$,

$$P_{\rm Br_2}=e^{-2(V_d-V)/V_T}\ \text{bar}.$$

With a rough $V_d=0.9$ V, the pressure at $V=0.7$ V is $2.2\times10^{-4}$ bar. Each escaping molecule releases two silver ions to flow towards the silver contact, so escape is an ionic leak. Free evaporation into vacuum at this pressure, with molecular flux $P/\sqrt{2\pi mk_BT}$ for molecular mass $m$, corresponds to 6 A/cm². The pellet could not supply that: its initial ionic current at 0.7 V is 11 mA/cm², so the surface pressure would fall. But an escape of $5\times10^{-9}$ of the free rate already adds 1% to the steady current. The inert contact must be gas-tight as well as ion-blocking. The sides of the pellet must be sealed too. In local equilibrium the bromine pressure varies as $p^2$, and at 0.7 V the hole density rises almost linearly through the pellet, so halfway through the pressure is still about a quarter of that at the contact. An error of 0.1 V in $V_d$ changes the pressure by a factor of about 70.

## Beside real cells and memories

Silver bromide is a real silver-ion conductor with interstitials and vacancies, but the parameters here are rough round values, not a fit to a sample. Each electronic contribution scales in proportion to its own carrier density, and at 550 K an error of 0.1 eV in the energy that sets a density changes it by a factor of about 8. Temperature also matters: at 0.7 V an error of 1 K in $V_T$ alone changes $e^u$ by 2.7%, before any change in $p_0$ is counted. The pellet is a cell for measuring conductivities. Its 550 K and 1 mm are far from the conditions of a memory film, which is typically tens of nanometres thick and works much nearer room temperature. Conductivities found at 550 K cannot be carried over without their temperature dependence. In a metallization memory, metal is deliberately moved and plated to form a conducting path, so the ion-blocked steady state is lost during switching. The polarity differs too. Such a memory is switched on with the silver side positive, opposite to the direction treated here, so the estimate above for a hole-repelling layer in a 50 nm film does not describe that step.
